**Periodicity and regularity of plane-wave bands under three cutoff rules**

The program compares a fixed set of $\mathbf G$ vectors, the sharp rule $|\mathbf k+\mathbf G|<q_c=\sqrt{2E_c}$, and a kinetic energy $E_cg(|\mathbf k+\mathbf G|/q_c)$ that is unmodified below the fraction $a$ of $q_c$ and diverges with exponent $p$ at the cutoff. For the fixed set it asserts the shift identity, the trace identity and the lower bound that rules out periodicity. For the sharp rule it asserts periodicity at sample points and compares the observed jump of the lowest band with the formula obtained by projection. For the smoothed rule it compares the bounded-matrix bands with direct diagonalization, and it asserts that derivatives below order $p$ match across a crossing while the $p$th jumps by the predicted amount. These derivative assertions cover $p=1,2,3$ in one dimension and $p=2,3$ for two waves crossing obliquely on a square lattice. It also asserts the variational ordering of the three lowest bands at cutoffs of 5, 10 and 20 hartree. The output shows a sharp jump of 6.68 millihartree at 5 hartree, and a smoothed lowest band that is continuous at the crossing but higher in energy, with its velocity, estimated across the crossing, of the wrong sign at that low cutoff.

## Numerical verification

```python
"""
Result under test: plane-wave bands of H_k = |-i grad + k|^2/2 + V.
 * fixed G set: smooth in k, but not periodic in reciprocal space;
 * sharp cutoff |k+G| < qc = sqrt(2 Ec): periodic, but discontinuous;
 * kinetic energy Ec*g(|k+G|/qc), g diverging as (1-x)^(-p) at x=1:
   periodic; simple bands that exist on both sides of a crossing are
   C^(p-1) there, with a predicted jump of the p-th derivative.
Symbols: A_IN = fraction of qc below which the kinetic energy is unchanged,
V_G = -U exp(-S^2 |G|^2/2), reciprocal lattice = integers (b = 1/bohr),
sigma = energy shift larger than sup|V|. Hartree atomic units.
"""
import itertools
import math
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
A_IN = 0.8
S = 0.5


class Crystal:
    def __init__(self, dim, nmax, depth):
        self.dim = dim
        self.depth = depth
        self.G = np.array(list(itertools.product(range(-nmax, nmax + 1),
                                                 repeat=dim)), float)
        self.V = self.coupling(self.G, self.G)
        far = np.array(list(itertools.product(range(-20, 21), repeat=dim)), float)
        self.vbound = np.abs(self.coupling(far, np.zeros((1, dim)))).sum()
        self.sigma = self.vbound + 0.5

    def coupling(self, g1, g2):
        d2 = ((g1[:, None, :] - g2[None, :, :]) ** 2).sum(axis=2)
        return -self.depth * np.exp(-S**2 * d2 / 2)

    def radius(self, k):
        shift = np.zeros(self.dim)
        shift[0] = k                      # path along the first axis
        return np.linalg.norm(self.G + shift, axis=1)

    def matrix(self, k, keep):
        r = self.radius(k)[keep]
        return np.diag(r**2 / 2) + self.V[np.ix_(keep, keep)]

    def sharp(self, k, ec):
        keep = np.where(self.radius(k) ** 2 / 2 < ec)[0]
        return np.linalg.eigvalsh(self.matrix(k, keep))

    def smooth(self, k, ec, p, n=3):
        """Bands from the bounded resolvent (1 + W V)^(-1) W."""
        x = self.radius(k) / math.sqrt(2 * ec)
        t = np.clip((x - A_IN) / (1 - A_IN), 0, 1)
        u = (1 - t) ** p
        w = u / ((ec * x**2 + self.sigma) * u + ec * t ** (p + 1))
        res = np.linalg.solve(np.eye(len(w)) + w[:, None] * self.V, np.diag(w))
        assert np.allclose(res, res.T, atol=1e-12)
        mu = np.linalg.eigvalsh((res + res.T) / 2)[::-1]
        return 1 / mu[:n] - self.sigma

    def smooth_matrix(self, k, ec, p, margin=0.0):
        """Explicit smoothed Hamiltonian on the waves inside the sphere."""
        r = self.radius(k)
        qc = math.sqrt(2 * ec)
        keep = np.where(r < qc - margin)[0]
        x = r[keep] / qc
        t = np.maximum(0, (x - A_IN) / (1 - A_IN))
        kin = ec * (x**2 + t ** (p + 1) / (1 - t) ** p)
        return np.diag(kin) + self.V[np.ix_(keep, keep)], keep


def one_sided_derivatives(f, k0, side, h=0.003, npts=9):
    """Derivatives at k0 from the polynomial through points on one side.

    Damped waves vary quickly with k, so the points span only 0.024/bohr
    and the polynomial has degree 8.
    """
    j = side * np.arange(npts, dtype=float)
    values = np.array([f(k0 + h * m) for m in j])
    coef = np.linalg.solve(np.vander(j, increasing=True), values)
    return np.array([math.factorial(m) * coef[m] / h**m for m in range(npts)])


def predicted_jump(c, kc, ec, p):
    """Right minus left p-th derivative of the lowest band at kc."""
    qc = math.sqrt(2 * ec)
    h, keep = c.smooth_matrix(kc, ec, p, margin=1e-8)
    u = np.linalg.eigh(h)[1][:, 0]
    r = c.radius(kc)
    crossing = np.where(np.abs(r - qc) < 1e-8)[0]
    total = 0.0
    for g0 in crossing:
        slope = (kc + c.G[g0, 0]) / r[g0]
        s2 = (u @ c.V[keep, g0]) ** 2
        total += (np.sign(slope) * math.factorial(p) * (-slope) ** p * s2
                  / (ec * ((1 - A_IN) * qc) ** p))
    return total, len(crossing)


U = 0.3
EC = 5.0
chain = Crystal(1, 15, U)
everything = np.arange(len(chain.G))


def reference(k):
    return np.linalg.eigvalsh(chain.matrix(k, everything))


# The reference basis is converged with respect to its own size.
small = np.where(np.abs(chain.G[:, 0]) <= 12)[0]
for k in (0.0, 0.25, 0.5):
    assert np.allclose(np.linalg.eigvalsh(chain.matrix(k, small))[:3],
                       reference(k)[:3], atol=1e-10)

print(f"U = {U} hartree, s = {S} bohr, b = 1 bohr^-1, a = {A_IN}")
print(f"Ec = {EC} hartree, qc = {math.sqrt(2*EC):.5f} bohr^-1")
print(f"bound on sup|V| = {chain.vbound:.4f}, sigma = {chain.sigma:.4f} hartree")

# ---- fixed set of G vectors -------------------------------------------------
fixed = np.where(np.abs(chain.G[:, 0]) <= 3)[0]


def fixed_bands(k):
    return np.linalg.eigvalsh(chain.matrix(k, fixed))


M = len(fixed)
for k in (-0.3, 0.0, 0.2, 0.41):
    assert abs(np.sum(fixed_bands(k + 1) - fixed_bands(k)) - M * (k + 0.5)) < 1e-10
    shifted = np.linalg.eigvalsh(chain.matrix(k, fixed + 1))
    assert np.allclose(fixed_bands(k + 1), shifted, atol=1e-11)
for k in np.linspace(0, 12, 49):
    floor = np.min(chain.radius(k)[fixed] ** 2) / 2 - chain.vbound
    assert fixed_bands(k)[0] >= floor
assert fixed_bands(12.2)[0] > fixed_bands(0.2)[0] + 10

print(f"fixed set: {M} waves, G = -3..3 bohr^-1")
print(f"reference E1(k=0.2) = {reference(0.2)[0]:.6f} hartree")
for m in range(5):
    print(f"fixed set E1(k={0.2+m:.1f}) = {fixed_bands(0.2+m)[0]:.6f} hartree")

vec = np.linalg.eigh(chain.matrix(0.5, fixed))[1][:, 0]
edge_slope = np.sum((0.5 + chain.G[fixed, 0]) * vec**2)
fd_slope = (fixed_bands(0.5 + 1e-4)[0] - fixed_bands(0.5 - 1e-4)[0]) / 2e-4
assert abs(edge_slope - fd_slope) < 1e-6 and abs(edge_slope) > 1e-5
smooth_edge = one_sided_derivatives(lambda q: chain.smooth(q, EC, 3)[0], 0.5, -1)[1]
assert abs(smooth_edge) < 1e-6
print(f"fixed set slope dE1/dk at k=0.5: {edge_slope:.3e} hartree bohr")

# ---- periodicity and bounded form of the other two rules --------------------
for k in (0.05, 0.2, 0.3, 0.45):
    assert np.allclose(chain.sharp(k, EC), chain.sharp(k + 1, EC), atol=1e-11)
    for p in (1, 2, 3):
        e = chain.smooth(k, EC, p)
        assert np.allclose(e, chain.smooth(k + 1, EC, p), atol=1e-11)
        direct = np.linalg.eigvalsh(chain.smooth_matrix(k, EC, p)[0])[:3]
        assert np.allclose(e, direct, atol=1e-9)
print(f"sharp E1 at k=0.2 and 1.2: {chain.sharp(0.2,EC)[0]:.6f}, "
      f"{chain.sharp(1.2,EC)[0]:.6f} hartree")
print(f"smooth p=3 E1 at k=0.2 and 1.2: {chain.smooth(0.2,EC,3)[0]:.6f}, "
      f"{chain.smooth(1.2,EC,3)[0]:.6f} hartree")


# ---- jump of the sharp rule -------------------------------------------------
def sharp_jump(ec):
    """Crossing point, observed jump, exact formula, leading estimate."""
    qc = math.sqrt(2 * ec)
    g0 = math.floor(qc)
    kc = qc - g0
    assert kc < 0.5
    e_in = chain.sharp(kc - 1e-11, ec)
    e_out = chain.sharp(kc + 1e-11, ec)
    assert len(e_in) == len(e_out) + 1
    assert np.all(e_out - e_in[:-1] > -1e-9)
    r = chain.radius(kc)
    rest = np.where(r < qc - 1e-8)[0]
    lost = int(np.where(chain.G[:, 0] == g0)[0][0])
    e1, psi = np.linalg.eigh(chain.matrix(kc, np.append(rest, lost)))
    e2, red = np.linalg.eigh(chain.matrix(kc, rest))
    v = chain.V[rest, lost]
    u, part = red[:, 0], psi[:-1, 0]
    v0 = chain.V[lost, lost]
    exact = (u @ v) * (v @ part) / ((u @ part) * (ec + v0 - e1[0]))
    leading = (u @ v) ** 2 / (ec + v0 - e2[0])
    observed = e_out[0] - e_in[0]
    assert abs(observed - exact) < 1e-10
    return kc, observed, exact, leading, len(e_in), len(e_out)


kc, observed, exact, leading, n_in, n_out = sharp_jump(EC)
print(f"sharp rule: crossing at k = {kc:.5f} bohr^-1, waves {n_in} -> {n_out}")
print(f"jump of E1 observed = {observed:.6e} hartree = "
      f"{observed*HARTREE_EV*1000:.3f} meV")
print(f"jump of E1 exact formula = {exact:.6e} hartree")
print(f"jump of E1 leading estimate = {leading:.6e} hartree")

dk = 0.01


def quotient(f):
    return (f(kc + dk / 2)[0] - f(kc - dk / 2)[0]) / dk


v_ref = quotient(reference)
v_sharp = quotient(lambda q: chain.sharp(q, EC))
v_smooth = quotient(lambda q: chain.smooth(q, EC, 3))
assert abs(v_smooth - v_ref) < abs(v_sharp - v_ref)
print(f"difference quotient of E1 over dk = {dk} bohr^-1 at the crossing:")
print(f"  reference {v_ref:.5f}, sharp {v_sharp:.5f}, "
      f"smooth p=3 {v_smooth:.5f} hartree bohr")


# ---- regularity of the smoothed rule ----------------------------------------
def regularity(c, k0, ec, p):
    def band(q):
        return c.smooth(q, ec, p)[0]
    diff = (one_sided_derivatives(band, k0, 1)
            - one_sided_derivatives(band, k0, -1))
    # Both stencils contain k0, so continuity of the energy itself is
    # tested with two distinct points on either side of the crossing.
    diff[0] = band(k0 + 1e-9) - band(k0 - 1e-9)
    law, ncross = predicted_jump(c, k0, ec, p)
    assert np.all(np.abs(diff[:p]) < 1e-5)
    assert abs(law) > 1e-4
    assert abs(diff[p] - law) < 0.02 * abs(law)
    return diff[p], law, ncross, np.max(np.abs(diff[:p]))


print("smoothed band E1: right-minus-left jump of p-th derivative")
for p in (1, 2, 3):
    num, law, nc, lower = regularity(chain, kc, EC, p)
    print(f"  p={p}: numerical {num:.5f}, law {law:.5f} hartree bohr^{p}; "
          f"largest lower-order mismatch {lower:.1e} a.u.")

U2, EC2 = 0.1, 4.2
square = Crystal(2, 4, U2)
k2 = 3 - math.sqrt(2 * EC2 - 1)
print(f"square lattice: U = {U2}, Ec = {EC2} hartree, "
      f"crossing k = {k2:.5f} bohr^-1")
for p in (2, 3):
    num, law, nc, lower = regularity(square, k2, EC2, p)
    assert nc == 2
    print(f"  p={p}, {nc} waves: numerical {num:.5f}, law {law:.5f} "
          f"hartree bohr^{p}")

# ---- variational price of smoothing -----------------------------------------
grid = np.linspace(0, 0.5, 101)
ref = np.array([reference(k)[:3] for k in grid])
print("largest E1 error on the k grid, and E1 jump (microhartree):")
for ec in (5.0, 10.0, 20.0):
    outer = np.array([chain.sharp(k, ec)[:3] for k in grid])
    inner = np.array([chain.sharp(k, A_IN**2 * ec)[:3] for k in grid])
    mild = np.array([chain.smooth(k, ec, 3) for k in grid])
    for low, high in ((ref, outer), (outer, mild), (mild, inner)):
        assert np.all(high - low > -1e-10)
    errs = [1e6 * np.max(e[:, 0] - ref[:, 0]) for e in (outer, mild, inner)]
    jump = 1e6 * sharp_jump(ec)[1]
    print(f"  Ec={ec:4.0f} hartree: sharp {errs[0]:.3f}, smooth p=3 {errs[1]:.3f}, "
          f"sharp at a^2 Ec {errs[2]:.3f}, jump {jump:.3f}")

print("all assertions hold")
```

It prints:

```
U = 0.3 hartree, s = 0.5 bohr, b = 1 bohr^-1, a = 0.8
Ec = 5.0 hartree, qc = 3.16228 bohr^-1
bound on sup|V| = 1.5040, sigma = 2.0040 hartree
fixed set: 7 waves, G = -3..3 bohr^-1
reference E1(k=0.2) = -0.642657 hartree
fixed set E1(k=0.2) = -0.638838 hartree
fixed set E1(k=1.2) = -0.628111 hartree
fixed set E1(k=2.2) = -0.578222 hartree
fixed set E1(k=3.2) = -0.403045 hartree
fixed set E1(k=4.2) = 0.366046 hartree
fixed set slope dE1/dk at k=0.5: 6.762e-03 hartree bohr
sharp E1 at k=0.2 and 1.2: -0.632540, -0.632540 hartree
smooth p=3 E1 at k=0.2 and 1.2: -0.630482, -0.630482 hartree
sharp rule: crossing at k = 0.16228 bohr^-1, waves 7 -> 6
jump of E1 observed = 6.676106e-03 hartree = 181.666 meV
jump of E1 exact formula = 6.676106e-03 hartree
jump of E1 leading estimate = 6.630364e-03 hartree
difference quotient of E1 over dk = 0.01 bohr^-1 at the crossing:
  reference 0.01595, sharp 0.68060, smooth p=3 -0.03913 hartree bohr
smoothed band E1: right-minus-left jump of p-th derivative
  p=1: numerical -0.01121, law -0.01121 hartree bohr^1; largest lower-order mismatch 5.8e-12 a.u.
  p=2: numerical 0.03544, law 0.03544 hartree bohr^2; largest lower-order mismatch 4.8e-11 a.u.
  p=3: numerical -0.16814, law -0.16810 hartree bohr^3; largest lower-order mismatch 2.7e-08 a.u.
square lattice: U = 0.1, Ec = 4.2 hartree, crossing k = 0.27971 bohr^-1
  p=2, 2 waves: numerical -0.03118, law -0.03118 hartree bohr^2
  p=3, 2 waves: numerical -0.14986, law -0.14992 hartree bohr^3
largest E1 error on the k grid, and E1 jump (microhartree):
  Ec=   5 hartree: sharp 10382.047, smooth p=3 19894.676, sharp at a^2 Ec 27400.213, jump 6676.106
  Ec=  10 hartree: sharp 1398.698, smooth p=3 1528.475, sharp at a^2 Ec 4741.085, jump 646.246
  Ec=  20 hartree: sharp 19.598, smooth p=3 53.323, sharp at a^2 Ec 248.877, jump 12.386
all assertions hold
```
